# Large-Z expansion of atomic Hartree-Fock energies and the Z^(5/3) exchange term: a program that tests the result

```python
# Result under test (hartree atomic units, neutral nonrelativistic atoms, charge Z):
#   E ~ -c0 Z^(7/3) + Z^2/2 - (cx+ck) Z^(5/3),  c0 = 3B/(7 b0),
#   cx = 4 b0 M2/pi^2 (Dirac exchange on the Thomas-Fermi density), ck = 2 cx/9.
# phi: TF function, phi'' = phi^1.5/sqrt(x), r = b x, b = b0 Z^(-1/3),
# b0 = (3 pi/4)^(2/3)/2, B = -phi'(0), M2 = int phi^2 dx, p = local Fermi momentum.
# HF energies come from a radial finite-element DVR code for filled spin-subshells.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.integrate import solve_ivp, quad, simpson, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.special import spherical_jn, eval_legendre
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]

# ---- TF function, variable s = sqrt(x); inward from the tail, then rescaled
def tf_rhs(s, y):
    return [2*s*y[1], 2*max(y[0], 0.0)**1.5]
gam = (np.sqrt(73) - 7)/2
x0, amp = 1e6, 10.0   # amp is arbitrary, it only sets the scale removed below
y0 = [144/x0**3*(1 - amp*x0**-gam), 144/x0**4*(-3 + amp*(3 + gam)*x0**-gam)]
sol = solve_ivp(tf_rhs, [np.sqrt(x0), 0], y0, method='DOP853', rtol=1e-12,
                atol=1e-40, dense_output=True)
sc = sol.y[0, -1]**(-1/3)
B = -sc**4*sol.y[1, -1]
phi = lambda x: sc**3*sol.sol(np.sqrt(sc*x))[0]
def hit_zero(s, y): return y[0]
def turn_up(s, y): return y[1]
hit_zero.terminal = turn_up.terminal = True
lo, hi = 1.5, 1.7
for _ in range(28):
    mid = (lo + hi)/2
    sh = solve_ivp(tf_rhs, [0, 30], [1.0, -mid], method='DOP853', rtol=1e-11,
                   atol=1e-14, events=[hit_zero, turn_up])
    if sh.t_events[0].size: hi = mid
    else: lo = mid
assert abs(B - mid) < 1e-7
t = np.linspace(1e-9, np.arcsinh(100.0), 40001)
s = np.sinh(t); x = s*s; dxdt = 2*s*np.cosh(t); ph = phi(x)
M2 = simpson(ph**2*dxdt, x=t)
b0 = 0.5*(3*pi/4)**(2/3)
c0 = 3*B/(7*b0); cx = 4*b0*M2/pi**2; ck = 2*cx/9; c2 = cx + ck
print(f"B inward = {B:.8f}, B shooting = {mid:.8f}")
print(f"b0 = {b0:.6f} bohr, M2 = {M2:.6f}")
print(f"c0 = {c0:.6f} Ha, cx = {cx:.6f} Ha")
print(f"ck = {ck:.6f} Ha, cx+ck = {c2:.6f} Ha")
for Z in (10, 100):   # functionals evaluated directly on n(r)
    b = b0*Z**(-1/3); r = b*x; dV = 4*pi*r*r*b*dxdt
    n = (2*Z*ph/r)**1.5/(3*pi**2)
    N = simpson(n*dV, x=t)
    T = 0.3*(3*pi**2)**(2/3)*simpson(n**(5/3)*dV, x=t)
    Vne = -Z*simpson(n/r*dV, x=t)
    U = simpson(n*cumulative_trapezoid(n*dV, t, initial=0)/r*dV, x=t)
    Ex = simpson(n*libxc.eval_xc('slater,', n, spin=0)[0]*dV, x=t)
    z = Z**(7/3)
    assert abs(N/Z - 1) < 1e-6
    assert abs(T/z - c0) < 1e-6 and abs(Vne/z + 7*c0/3) < 1e-6 and abs(U/z - c0/3) < 1e-6
    assert abs(Ex/Z**(5/3) + cx) < 1e-6
print(f"TF quadrature Z=100: T,Vne,U /Z^(7/3) = {T/z:.6f} {Vne/z:.6f} {U/z:.6f} Ha")
print(f"TF quadrature Z=100: N = {N:.5f}, libxc Ex/Z^(5/3) = {Ex/Z**(5/3):.6f} Ha")

# ---- uniform gas: density matrix and exchange per electron from the definition
for y in (0.7, 4.3):
    assert abs(quad(lambda u: 3*u*np.sin(u*y)/y, 0, 1)[0] - 3*spherical_jn(1, y)/y) < 1e-12
gx, gw = leg.leggauss(16)
yy = (np.arange(400)[:, None] + (gx + 1)/2)*pi
Ij = np.sum(spherical_jn(1, yy)**2/yy*gw*pi/2) + 1/(4*(400*pi)**2)
kF = 1.3; ng = kF**3/(3*pi**2)
ex_def = -9*pi*ng/kF**2*Ij
assert abs(Ij - 0.25) < 1e-8 and abs(ex_def + 3*kF/(4*pi)) < 1e-7
assert abs(ex_def - libxc.eval_xc('slater,', np.array([ng]), spin=0)[0][0]) < 1e-7
print(f"int j1^2/y dy = {Ij:.8f}; gas p={kF} 1/bohr: ex = {ex_def:.6f} Ha/electron")

# ---- Scott term: explicit hydrogenic sums (Z=1), mu = -1/(2 nu^2)
nu = 20.3; rm = 2*nu*nu
om_cl = -quad(lambda u: 4*pi*(rm*u*u)**2*(2*(1 - u*u)/(rm*u*u))**2.5*2*rm*u, 0, 1)[0]/(15*pi**2)
assert abs(om_cl + 2*nu/3) < 1e-6
nus = 20 + (np.arange(200) + 0.5)/200
rem = np.array([sum(2*k*k*(-0.5/k**2 + 0.5/v**2) for k in range(1, int(v) + 1)) + 2*v/3 for v in nus])
dl = np.floor(nus) + 0.5 - nus
assert np.max(abs(rem - 0.5 - (dl**2 - 1/12)/nus)) < 1e-4
assert abs(np.mean(nus*(rem - 0.5))) < 2e-3
print(f"Coulomb nu=20.3: phase-space Omega/Z^2 = {om_cl:.6f} Ha")
print(f"nu 20..21: mean remainder = {rem.mean():.6f} Ha, max dev = {np.max(abs(rem-0.5)):.5f} Ha")

# ---- finite-element DVR with Gauss-Lobatto points
NP = 11
xl = np.concatenate(([-1.0], np.sort(leg.Legendre.basis(NP - 1).deriv().roots().real), [1.0]))
Pl = eval_legendre(NP - 1, xl); wl = 2/(NP*(NP - 1)*Pl**2)
dm_ = Pl[:, None]/Pl[None, :]/(xl[:, None] - xl[None, :] + np.eye(NP))
np.fill_diagonal(dm_, 0.0); dm_[0, 0] = -NP*(NP - 1)/4; dm_[-1, -1] = NP*(NP - 1)/4
stiff = dm_.T @ (wl[:, None]*dm_)
def fedvr(edges):
    ne = len(edges) - 1; M = ne*(NP - 1) + 1
    r = np.zeros(M); w = np.zeros(M); S = np.zeros((M, M))
    for e in range(ne):
        h = edges[e + 1] - edges[e]; sl = slice(e*(NP - 1), e*(NP - 1) + NP)
        r[sl] = edges[e] + h*(xl + 1)/2; w[sl] += wl*h/2; S[sl, sl] += stiff*2/h
    r, w, S = r[1:-1], w[1:-1], S[1:-1, 1:-1]
    return r, w, 0.5*S/np.sqrt(np.outer(w, w))

# ---- hbar^2 term of Tr exp(-beta H), 1D quartic well U = x^4/4
q, _, Tq = fedvr(np.linspace(-7, 7, 41)); beta = 0.1
Zq = np.exp(-beta*np.linalg.eigvalsh(Tq + np.diag(q**4/4))).sum()
I0 = quad(lambda u: np.exp(-beta*u**4/4), -9, 9)[0]
I2 = quad(lambda u: np.exp(-beta*u**4/4)*3*u*u, -9, 9)[0]
got, pred = Zq*np.sqrt(2*pi*beta)/I0 - 1, -beta**2/24*I2/I0
assert abs(got/pred - 1) < 0.02
print(f"quartic beta=0.1 1/Ha: rel. correction exact {got:.4e}, formula {pred:.4e}")

# ---- exact level sums in the TF potential
for Z in (1000, 3000, 10000):
    b = b0*Z**(-1/3); m = x <= 400
    th = np.sqrt(2*Z*b)*cumulative_trapezoid(2*np.sqrt(ph[m]), s[m], initial=0) + 3*np.log1p(x[m])
    ed = b*np.interp(np.linspace(0, th[-1], int(th[-1]/4) + 2), th, s[m])**2; ed[0] = 0
    r, w, T1 = fedvr(ed); V = -Z*phi(r/b)/r; tot = 0.0; l = 0
    while True:
        ev = np.linalg.eigvalsh(T1 + np.diag(V + l*(l + 1)/(2*r*r)))
        if ev[0] >= 0: break
        tot += 2*(2*l + 1)*ev[ev < 0].sum(); l += 1
    scott = (tot + 2*c0/3*Z**(7/3) + ck*Z**(5/3))/Z**2
    kk = -(tot + 2*c0/3*Z**(7/3) - Z*Z/2)/Z**(5/3)
    assert abs(kk - ck) < 0.008   # room for the shell oscillation ~ Z^(-1/3)
    print(f"TF levels Z={Z}: sum {tot:.7e} Ha, Scott {scott:.5f} Ha, ck {kk:.5f} Ha")

# ---- radial Hartree-Fock
def kernels(r, w, T1, R, L):
    G = [(2*k + 1)*np.linalg.inv(2*T1 + np.diag(k*(k + 1)/r**2))/np.outer(r*np.sqrt(w), r*np.sqrt(w))
         + np.outer(r**k, r**k)/R**(2*k + 1) for k in range(2*L - 1)]
    W = np.zeros((L, L) + T1.shape)
    for a in range(L):
        for c in range(L):
            for k in range(abs(a - c), a + c + 1, 2):
                tj = 0.5*np.sum(gw*eval_legendre(a, gx)*eval_legendre(k, gx)*eval_legendre(c, gx))
                W[a, c] += (2*c + 1)*tj*G[k]
    return G[0], W
def two_electron(D, G0, W, g):
    deg = 2*np.arange(D.shape[1]) + 1.0
    rs = np.einsum('l,slii->si', deg, D); rho = g*rs.sum(0)
    J = G0 @ rho; K = np.einsum('abij,sbij->saij', W, D)
    EX = -0.5*g*np.sum(deg*(D*K).sum(axis=(0, 2, 3)))
    return J, K, 0.5*rho @ J, EX, rs
virial_dev = []
def hf(Z, occ, lam=1.0):
    R = 40.0; g = 2/len(occ); L = len(occ[0]); deg = 2*np.arange(L) + 1.0
    assert g*sum(np.dot(deg, o) for o in occ) == Z
    r, w, T1 = fedvr(np.concatenate(([0], np.geomspace(1/Z, R, int(np.ceil(np.log(R*Z)/np.log(1.7))) + 1))))
    G0, W = kernels(r, w, T1, R, L)
    kin = np.array([T1 + np.diag(l*(l + 1)/(2*r*r)) for l in range(L)])
    hcore = kin - np.diag(Z/r)
    vt = Z*phi(r/(b0*Z**(-1/3)))/r
    guess = np.diag(np.minimum(-vt - np.sqrt(2*vt)/pi, -1/r) + Z/r)
    Vin = np.array([[guess]*L]*len(occ))   # two-electron part of the input Fock matrix
    Vs, Es = [], []
    for it in range(150):
        D = np.zeros_like(Vin)
        for a, o in enumerate(occ):
            for l in range(L):
                C = eigh(hcore[l] + Vin[a, l], subset_by_index=[0, o[l] - 1])[1]
                D[a, l] = C @ C.T
        J, K, EJ, EX, rs = two_electron(D, G0, W, g)
        Vout = np.diag(J) - lam*K
        # [F_out, D] = [Vout - Vin, D], since the input Fock matrix commutes with D
        VD = (Vout - Vin) @ D; err = VD - VD.transpose(0, 1, 3, 2)
        # T is first order in the orbital error, so the virial test needs a tight stop
        if np.max(abs(err)) < 1e-10*Z*Z: break
        Vs = (Vs + [Vout])[-8:]; Es = (Es + [err.ravel()])[-8:]
        if it < 2:
            Vin = 0.5*(Vin + Vout)
        else:
            A = np.array(Es); Bm = A @ A.T; d = np.sqrt(np.diag(Bm))
            cf = np.linalg.lstsq(Bm/np.outer(d, d), 1/d, rcond=1e-13)[0]/d
            cf /= cf.sum(); Vin = sum(c*f for c, f in zip(cf, Vs))
    else:
        raise AssertionError(f"SCF not converged, Z={Z}")
    Tk = g*np.sum(deg*(D*kin[None]).sum(axis=(0, 2, 3)))
    E = Tk - Z*g*np.sum(rs/r) + EJ + lam*EX
    virial_dev.append(abs(E/Tk + 1))
    assert virial_dev[-1] < 1e-6, (Z, E, Tk)   # virial theorem
    lda = -0.75*(6/pi)**(1/3)*g*np.sum(rs*(rs/(4*pi*w*r*r))**(1/3))
    return E, EX, lda

al = [2.0, 1.1, 0.7, 0.4]   # one filled s, p, d, f Gaussian shell, one spin
r, w, T1 = fedvr(np.concatenate(([0], np.geomspace(0.3, 12, 12))))
cs = [np.sqrt(w)*r**(l + 1)*np.exp(-a*r*r) for l, a in enumerate(al)]
D = np.array([[np.outer(c, c)/(c @ c) for c in cs]])
_, _, EJ, EX, _ = two_electron(D, *kernels(r, w, T1, 12.0, 4), 1.0)
mol = gto.M(atom='He 0 0 0', basis={'He': [[l, [a, 1.0]] for l, a in enumerate(al)]}, verbose=0)
vj, vk = scf.hf.get_jk(mol, np.eye(16))
assert abs(EJ - 0.5*np.trace(vj)) < 1e-6 and abs(EX + 0.5*np.trace(vk)) < 1e-6
print(f"spdf shells: exchange grid {EX:.8f} Ha, Gaussian {-0.5*np.trace(vk):.8f} Ha")

atoms = [('Ne', 10, [2, 1]), ('Mg', 12, [3, 1]), ('Ar', 18, [3, 2]), ('Ca', 20, [4, 2]),
         ('Zn', 30, [4, 2, 1]), ('Kr', 36, [4, 3, 1]), ('Sr', 38, [5, 3, 1]), ('Cd', 48, [5, 3, 2]),
         ('Xe', 54, [5, 4, 2]), ('Ba', 56, [6, 4, 2]), ('Yb', 70, [6, 4, 2, 1]),
         ('Hg', 80, [6, 4, 3, 1]), ('Rn', 86, [6, 5, 3, 1]), ('Ra', 88, [7, 5, 3, 1]),
         ('Og', 118, [7, 6, 4, 2])]
law = lambda Z: -c0*Z**(7/3) + Z*Z/2 - c2*Z**(5/3)
res = {a: hf(Z, [o]) for a, Z, o in atoms}
bas = [[0, [0.12*2.2**k, 1.0]] for k in range(22)] + [[1, [0.1*2.2**k, 1.0]] for k in range(14)]
mf = scf.RHF(gto.M(atom='Ne 0 0 0', basis={'Ne': bas}, verbose=0))
mf.chkfile = None; mf.init_guess = '1e'; eg = mf.kernel()
assert mf.converged and -1e-5 < eg - res['Ne'][0] < 3e-4
print(f"Ne RHF: grid {res['Ne'][0]:.6f} Ha, 22s14p Gaussian {eg:.6f} Ha")
print(f"largest virial deviation |E/T + 1| over 15 atoms = {max(virial_dev):.1e}")
print("atom Z  E_HF  law  err(%)  (E-law)/Z^(4/3)  Ex_HF  Ex_Dirac[n_HF]  (Ha)")
for a, Z, o in atoms:
    E, EX, lda = res[a]; dv = (E - law(Z))/Z**(4/3)
    assert abs(dv) < 0.08 and abs(law(Z)/E - 1) < (0.007 if Z < 36 else 0.0025)
    print(f"{a} {Z} {E:.4f} {law(Z):.2f} {100*(law(Z)/E-1):.3f} {dv:.4f} {EX:.3f} {lda:.3f}")
Zs = np.array([a[1] for a in atoms], float); u = Zs**(-1/3)
E, EX, LD = np.array([res[a[0]] for a in atoms]).T
def fit(cols, y):
    A = np.array(cols).T; p = np.linalg.lstsq(A, y, rcond=None)[0]
    s2 = np.sum((A @ p - y)**2)/(len(y) - len(p))
    return p, np.sqrt(s2*np.diag(np.linalg.inv(A.T @ A)))
one = np.ones_like(u)
p, e = fit([one, u, u*u], E/Zs**(7/3))
assert abs(p[0] + c0) < 0.01 and abs(p[1] - 0.5) < 0.07 and abs(p[2] + c2) < 0.12
print(f"free fit all: {p[0]:.4f} {p[1]:.4f} {p[2]:.4f} Ha, std err {e[0]:.4f} {e[1]:.4f} {e[2]:.4f}")
m = Zs >= 36
p, e = fit([one[m], u[m], u[m]**2], (E/Zs**(7/3))[m])
print(f"free fit Z>=36: {p[0]:.4f} {p[1]:.4f} {p[2]:.4f} Ha, std err {e[0]:.4f} {e[1]:.4f} {e[2]:.4f}")
yc = -(E + c0*Zs**(7/3) - Zs**2/2)/Zs**(5/3)
p1, e1 = fit([one], yc); p2, e2 = fit([one, u*u], yc)
assert abs(p1[0] - c2) < 0.02 and abs(p2[0] - c2) < 0.015 and abs(p2[0] - cx) > 0.03
print(f"two terms fixed, c only: c = {p1[0]:.4f} +- {e1[0]:.4f} Ha")
print(f"two terms fixed, c and d: c = {p2[0]:.4f} +- {e2[0]:.4f}, d = {p2[1]:.3f} +- {e2[1]:.3f} Ha")
for name, y in (("HF exchange", EX), ("Dirac on n_HF", LD)):
    p, e = fit([one, u*u], -y/Zs**(5/3))
    assert abs(p[0] - cx) < 0.008
    print(f"{name} fit: a = {p[0]:.4f} +- {e[0]:.4f}, d = {p[1]:.3f} +- {e[1]:.3f} Ha")
rat = np.array([res[a][1]/res[a][2] for a in ('Ne', 'Ar', 'Kr', 'Xe', 'Rn', 'Og')])
assert np.all(np.diff(rat) < 0) and rat[-1] > 1
print("Ex_HF/Ex_Dirac Ne..Og:", " ".join(f"{v:.4f}" for v in rat))

rel = []   # exchange scaled by lambda: slope and relaxation
for a, Z, o in (atoms[0], atoms[8]):
    h = 0.1; Ep, Em = hf(Z, [o], 1 + h)[0], hf(Z, [o], 1 - h)[0]
    d1, d2 = (Ep - Em)/(2*h), (Ep + Em - 2*res[a][0])/h**2
    assert abs(d1/res[a][1] - 1) < 1e-3 and d2 < 0
    rel.append(d2/res[a][1])
    print(f"{a}: dE/dlam = {d1:.4f} Ha, E'' = {d2:.4f} Ha, E''/Z = {d2/Z:.4f} Ha, E''/Ex = {rel[-1]:.4f}")
assert rel[1] < rel[0] < 0.2

# ---- worked example: Mo [Kr]4d5 5s1 high spin, UHF, outside all fits
Z = 42
E, EX, lda = hf(Z, [[5, 3, 2], [4, 3, 1]])
print(f"Mo Z={Z}: Z^(1/3) = {Z**(1/3):.6f}, Z^(5/3) = {Z**(5/3):.4f}, Z^(7/3) = {Z**(7/3):.3f}")
print(f"Mo TF term = {-c0*Z**(7/3):.3f} Ha, Scott term = {Z*Z/2:.3f} Ha")
print(f"Mo exchange term = {-cx*Z**(5/3):.3f} Ha = {-cx*Z**(5/3)*EV:.1f} eV")
print(f"Mo ck term = {-ck*Z**(5/3):.3f} Ha, full Z^(5/3) term = {-c2*Z**(5/3):.3f} Ha")
print(f"Mo law = {law(Z):.3f} Ha = {law(Z)*EV:.0f} eV")
print(f"Mo UHF = {E:.4f} Ha = {E*EV:.0f} eV")
print(f"Mo E-law = {E-law(Z):.3f} Ha, {100*(law(Z)/E-1):.3f} %, /Z^(4/3) = {(E-law(Z))/Z**(4/3):.4f} Ha")
print(f"Mo error TF only {100*(-c0*Z**(7/3)/E-1):.2f} %, TF+Scott {100*((-c0*Z**(7/3)+Z*Z/2)/E-1):.2f} %")
print(f"Mo Ex_HF = {EX:.3f} Ha = {EX*EV:.1f} eV, Dirac on n_HF = {lda:.3f} Ha")
print(f"Mo Ex_HF + cx Z^(5/3) = {EX+cx*Z**(5/3):.3f} Ha, per Z = {(EX+cx*Z**(5/3))/Z:.4f} Ha")
assert abs(law(Z)/E - 1) < 0.0025 and abs(lda/(-cx*Z**(5/3)) - 1) < 0.04
assert abs(EX/(-cx*Z**(5/3)) - 1) < 0.10
print("checks complete")
```

Running it gives:

```
B inward = 1.58807102, B shooting = 1.58807102
b0 = 0.885341 bohr, M2 = 0.615435
c0 = 0.768745 Ha, cx = 0.220827 Ha
ck = 0.049073 Ha, cx+ck = 0.269900 Ha
TF quadrature Z=100: T,Vne,U /Z^(7/3) = 0.768745 -1.793739 0.256248 Ha
TF quadrature Z=100: N = 100.00000, libxc Ex/Z^(5/3) = -0.220827 Ha
int j1^2/y dy = 0.25000000; gas p=1.3 1/bohr: ex = -0.310352 Ha/electron
Coulomb nu=20.3: phase-space Omega/Z^2 = -13.533333 Ha
nu 20..21: mean remainder = 0.500000 Ha, max dev = 0.00821 Ha
quartic beta=0.1 1/Ha: rel. correction exact -2.6663e-03, formula -2.6720e-03
TF levels Z=1000: sum -4.6298904e+06 Ha, Scott 0.49998 Ha, ck 0.04923 Ha
TF levels Z=3000: sum -6.2054300e+07 Ha, Scott 0.49996 Ha, ck 0.04961 Ha
TF levels Z=10000: sum -1.0543727e+09 Ha, Scott 0.49996 Ha, ck 0.04996 Ha
spdf shells: exchange grid -8.65181698 Ha, Gaussian -8.65181698 Ha
Ne RHF: grid -128.547098 Ha, 22s14p Gaussian -128.547086 Ha
largest virial deviation |E/T + 1| over 15 atoms = 2.4e-08
atom Z  E_HF  law  err(%)  (E-law)/Z^(4/3)  Ex_HF  Ex_Dirac[n_HF]  (Ha)
Ne 10 -128.5471 -128.15 -0.310 -0.0185 -12.108 -11.033
Mg 12 -199.6146 -198.41 -0.601 -0.0437 -15.994 -14.612
Ar 18 -526.8175 -524.12 -0.511 -0.0571 -30.185 -27.863
Ca 20 -676.7582 -674.45 -0.341 -0.0425 -35.211 -32.591
Zn 30 -1777.8481 -1777.98 0.007 0.0014 -69.641 -65.641
Kr 36 -2752.0550 -2747.62 -0.161 -0.0373 -93.856 -88.624
Sr 38 -3131.5457 -3125.95 -0.179 -0.0438 -101.950 -96.362
Cd 48 -5465.1331 -5456.04 -0.166 -0.0522 -148.914 -141.541
Xe 54 -7232.1384 -7223.17 -0.124 -0.0439 -179.097 -170.565
Ba 56 -7883.5438 -7876.56 -0.089 -0.0326 -189.100 -180.241
Yb 70 -13391.4562 -13395.17 0.028 0.0129 -276.214 -265.554
Hg 80 -18408.9915 -18400.39 -0.047 -0.0250 -345.304 -332.140
Rn 86 -21866.7722 -21850.68 -0.074 -0.0424 -387.504 -372.980
Ra 88 -23094.3037 -23077.33 -0.073 -0.0434 -401.415 -386.511
Og 118 -46324.3558 -46305.94 -0.040 -0.0318 -645.855 -624.921
free fit all: -0.7660 0.4859 -0.2657 Ha, std err 0.0035 0.0224 0.0337
free fit Z>=36: -0.7724 0.5342 -0.3562 Ha, std err 0.0067 0.0530 0.1035
two terms fixed, c only: c = 0.2800 +- 0.0017 Ha
two terms fixed, c and d: c = 0.2747 +- 0.0033, d = 0.055 +- 0.031 Ha
HF exchange fit: a = 0.2215 +- 0.0012, d = 0.170 +- 0.011 Ha
Dirac on n_HF fit: a = 0.2173 +- 0.0015, d = 0.076 +- 0.013 Ha
Ex_HF/Ex_Dirac Ne..Og: 1.0974 1.0833 1.0590 1.0500 1.0389 1.0335
Ne: dE/dlam = -12.1082 Ha, E'' = -1.0650 Ha, E''/Z = -0.1065 Ha, E''/Ex = 0.0880
Xe: dE/dlam = -179.0969 Ha, E'' = -4.1364 Ha, E''/Z = -0.0766 Ha, E''/Ex = 0.0231
Mo Z=42: Z^(1/3) = 3.476027, Z^(5/3) = 507.4760, Z^(7/3) = 6131.711
Mo TF term = -4713.723 Ha, Scott term = 882.000 Ha
Mo exchange term = -112.065 Ha = -3049.4 eV
Mo ck term = -24.903 Ha, full Z^(5/3) term = -136.968 Ha
Mo law = -3968.691 Ha = -107994 eV
Mo UHF = -3975.5530 Ha = -108180 eV
Mo E-law = -6.862 Ha, -0.173 %, /Z^(4/3) = -0.0470 Ha
Mo error TF only 18.57 %, TF+Scott -3.62 %
Mo Ex_HF = -119.924 Ha = -3263.3 eV, Dirac on n_HF = -113.650 Ha
Mo Ex_HF + cx Z^(5/3) = -7.859 Ha, per Z = -0.1871 Ha
checks complete
```
